# When a one-dimensional configuration coordinate overestimates the Huang-Rhys factor, part 2

The Huang-Rhys factor $S$ of a defect is the mean number of phonons created in a transition from the lowest vibrational state. We compare its multimode value with that of a one-dimensional model along the straight line between the two minima.

The mass-weighted coordinates $q_i=\sqrt{m_i}\,R_i$ start at the ground minimum. Emission goes from $V_e$ to $V_g$, with vibrational Hamiltonians $H_e$ and $H_g$:

$$V_g=\tfrac12 q^{T}Kq,\qquad V_e=E_0+\tfrac12(q-d)^{T}K(q-d).$$

The common matrix $K$ has eigenvalues $\omega_k^2$. The vector $d$ has length $D$ and mode components $d_k$. With $p_k=d_k^2/D^2$ and $M_n=\sum_kp_k\omega_k^n$,

$$S=\sum_kS_k=\frac{D^2}{2\hbar}M_1,\qquad S_k=\frac{\omega_kd_k^2}{2\hbar}.$$

Phonon numbers in each mode are Poisson distributed with mean $S_k$, so the zero-phonon weight is $e^{-S}$.

At mass-weighted length $s$ along the line, $V_g(s)=\tfrac12\Omega^2s^2$ with $\Omega^2=M_2$. The model gives

$$S_{\rm 1D}=\frac{\Omega D^2}{2\hbar}. \tag{3}$$

Both descriptions have the relaxation energy $E_{\rm rel}=\frac12\Omega^2D^2=S_{\rm 1D}\hbar\Omega$, and

$$\boxed{S\le S_{\rm 1D}} \tag{6}$$

This was also tested on 400 random Hessians. For two modes with weights $p$ and $1-p$, letting $\omega_1\to0$ gives $S_{\rm 1D}/S\to1/\sqrt{1-p}$, which is unbounded as $p\to1$. This is the soft-mode case of the first half.

The example has $D=1.6\ \mathrm{amu}^{1/2}$ Å and five modes at $\hbar\omega_k=15, 25, 35, 60, 80$ meV with $p_k=0.15, 0.35, 0.30, 0.12, 0.08$. It gives $S=10.75$, $S_{\rm 1D}=12.11$, $\hbar\Omega=39.55$ meV and $E_{\rm rel}=479$ meV. The standard deviation of the frequencies divided by their mean, with weights $p_k$, is 0.519.

If all displaced modes lie between frequencies $a$ and $b$, with $0<a\le b$, then

$$S_{\rm 1D}\,\frac{\Omega^2+ab}{(a+b)\Omega}\le S\le S_{\rm 1D}, \tag{8}$$

$$\frac{S_{\rm 1D}}{S}\le\frac{a+b}{2\sqrt{ab}}. \tag{9}$$

For edges at 15 and 80 meV, the lower limit on $S$ is 8.91 and the largest possible ratio is 1.37.

**Limits.** If $b\to a$, the right side of (9) tends to 1, as it must. If $a\to0$, it diverges, in agreement with the soft-mode case of the first half. The lower limit in (8) then remains finite:

$$S\ge S_{\rm 1D}\frac{\Omega}{b}=\frac{E_{\rm rel}}{\hbar b}.$$

This says that the number of quanta is smallest when each has the largest available energy. For a crystal whose acoustic modes reach down to zero frequency, this weaker form is the safe one, provided $b$ lies above every displaced mode, local modes of the defect included.

### A different path reverses the inequality

The word "path" has so far meant the straight line between the minima. Another choice is the direction in which the atoms start to move after the vertical transition. In emission the atoms begin at $q=d$ on the ground surface, where the force is $-Kd$. The curvature along this direction is

$$\Omega_F^2=\frac{(Kd)^{T}K(Kd)}{|Kd|^2}=\frac{\sum_k\omega_k^6d_k^2}{\sum_k\omega_k^4d_k^2}=\frac{M_6}{M_4}.$$

Suppose that the true relaxation energy is divided by this quantum, so that $S_F=E_{\rm rel}/(\hbar\Omega_F)$. To compare it with $S$, apply Cauchy-Schwarz to the numbers $\sqrt{p_k\omega_k^{n-1}}$ and $\sqrt{p_k\omega_k^{n+1}}$:

$$M_n^2\le M_{n-1}M_{n+1},\qquad\text{or}\qquad\frac{M_n}{M_{n-1}}\le\frac{M_{n+1}}{M_n}.$$

The ratios of successive moments never decrease. Consequently

$$\Omega_F^2=\frac{M_6}{M_5}\,\frac{M_5}{M_4}\ge\left(\frac{M_2}{M_1}\right)^2 .$$

Since $E_{\rm rel}=\frac12D^2M_2$, this gives

$$S_F=\frac{D^2M_2}{2\hbar\Omega_F}\le\frac{D^2M_1}{2\hbar}=S. \tag{10}$$

In the five-mode case $\hbar\Omega_F=70.8$ meV and $S_F=478.9/70.81=6.76$, which is 37% below $S$. The force emphasizes stiff modes. In $\Omega_F^2$ each mode is weighted by $p_k\omega_k^4$, and the modes at 60 and 80 meV have 89% of that weight, although they have only 20% of the squared displacement.

**Limit.** If all displaced modes share one frequency, the force is parallel to $d$. Both directions then coincide and $S_F=S=S_{\rm 1D}$. Otherwise the choice of direction matters: the straight path never underestimates $S$, whereas $S_F$ does. Note that $S_F$ borrows the full relaxation energy. An oscillator confined to the force line relaxes only by $|Kd|^2/(2\Omega_F^2)=D^2M_4^2/(2M_6)\le E_{\rm rel}$, the inequality following from $M_4^2\le M_2M_6$; in the example this is 331 meV and gives the still smaller factor 4.68. Combining $\Omega_F$ with the full length $D$, as in (3), would instead give 21.7, above $S$. An upper bound on $S$ is therefore not a property of every one-dimensional reduction.

### Consequences for the spectrum at zero temperature

The following statements concern the Condon line shape, before the additional powers of photon energy that enter a measured emission rate are included. The zero-phonon weight is the fraction of this line shape without phonons. From (6),

$$e^{-S_{\rm 1D}}\le e^{-S}.$$

The model thus makes the zero-phonon line too weak, or at best gives it the correct weight. When $S$ is large, as here, the exponent turns a modest relative error in $S$ into a larger one in the weight: $2.15\times10^{-5}$ for the five modes and $5.5\times10^{-6}$ for the single mode. The ratio is $e^{12.110-10.748}=3.9$.

The centre of the band is unaffected. A line with $n_k$ phonons in mode $k$ lies at $E_0-\sum_kn_k\hbar\omega_k$, because equal curvatures make the zero-point energies cancel. Its mean position is $E_0-\sum_kS_k\hbar\omega_k=E_0-E_{\rm rel}$ in both descriptions.

The widths differ. For a Poisson distribution $\langle n(n-1)\rangle=S^2$, so the variance is $S^2+S-S^2=S$. Independent modes add their variances:

$$\sigma^2=\sum_kS_k(\hbar\omega_k)^2=\tfrac12\hbar D^2M_3,\qquad
\sigma_{\rm 1D}^2=S_{\rm 1D}(\hbar\Omega)^2=\tfrac12\hbar D^2M_2^{3/2}. \tag{11}$$

The moment inequality with $n=2$ and the relation $M_1\le M_2^{1/2}$ give

$$M_2^2\le M_1M_3\le M_2^{1/2}M_3,\qquad\text{hence}\qquad M_2^{3/2}\le M_3 .$$

The model has too many phonons but too small a width at zero temperature, or at best the correct one. In the example $\sigma_{\rm 1D}=\sqrt{12.11}\times39.55=138$ meV, while the multimode value is 162 meV. The larger width comes from the hard modes, since (11) weights frequencies by their cubes. A fit of the single-mode model to the width would therefore not recover the path frequency.

### Widths at finite temperature

For thermal emission, let $|i\rangle$ be an excited vibrational state of energy $E_i$ and $|f\rangle$ a ground one of energy $E_f$. Summing over all final states gives

$$\sum_f|\langle f|i\rangle|^2(E_i-E_f)^2=\langle i|(E_i-H_g)^2|i\rangle=\langle i|(H_e-H_g)^2|i\rangle .$$

The last step uses $(E_i-H_g)|i\rangle=(H_e-H_g)|i\rangle$ on both sides of the product. The same argument applies to the first power. The kinetic energies cancel in $H_e-H_g$. With $u=q-d$,

$$H_e-H_g=E_0+\tfrac12u^{T}Ku-\tfrac12(u+d)^{T}K(u+d)=E_0-d^{T}Ku-\tfrac12d^{T}Kd .$$

In thermal equilibrium on the excited surface $\langle u\rangle=0$, so the mean stays at $E_0-E_{\rm rel}$. The modes are uncorrelated, and

$$\langle u_k^2\rangle=\frac{\hbar}{2\omega_k}(2\bar n_k+1)=\frac{\hbar}{2\omega_k}\coth\frac{\hbar\omega_k}{2k_BT},$$

where $\bar n_k=1/(e^{\hbar\omega_k/k_BT}-1)$. The variance of $d^{T}Ku=\sum_k\omega_k^2d_ku_k$ is then

$$\sigma^2(T)=\sum_k\omega_k^4d_k^2\langle u_k^2\rangle=\sum_kS_k(\hbar\omega_k)^2\coth\frac{\hbar\omega_k}{2k_BT}. \tag{12}$$

**Limits.** At zero temperature the hyperbolic cotangent is 1 and (11) returns. If $k_BT$ is large compared with all the phonon energies, $\coth y\approx1/y$ gives

$$\sigma^2\approx2k_BT\sum_kS_k\hbar\omega_k=2k_BTE_{\rm rel}.$$

The single-mode model has the same limit, because it has the correct relaxation energy. At 300 K, where $k_BT=25.85$ meV, the standard deviations in the example are 185.4 meV for five modes and 171.5 meV for one. The deficit has fallen from 15% of the multimode value at zero temperature to 7.5%. The classical expression gives 157 meV, so 300 K is not yet in the classical regime for these modes.

### If the excited surface is softer

The inequality compares two numbers built from the same $K$. Suppose instead that the mode directions remain the same but every excited frequency is $r\omega_k$. Emission still creates phonons of the ground surface. In the initial state

$$\langle q_k^2\rangle=d_k^2+\frac{\hbar}{2r\omega_k},\qquad\langle P_k^2\rangle=\frac{\hbar r\omega_k}{2},$$

where $P_k$ is the momentum conjugate to $q_k$. The mean phonon number is the mean ground-surface energy divided by $\hbar\omega_k$, less one half:

$$\bar N_k=\frac{\langle P_k^2\rangle+\omega_k^2\langle q_k^2\rangle}{2\hbar\omega_k}-\frac12=S_k+\frac14\left(r+\frac1r-2\right). \tag{13}$$

Here $S_k$ still contains the ground frequency. The second term arises because the initial wave packet has the wrong width for the ground oscillator. For $r=0.85$ it amounts to 0.033 for all five modes together, and the mean number becomes 10.78.

A one-dimensional model that takes its curvature from the excited surface has frequency $r\Omega$. Its factor is $rS_{\rm 1D}=0.85\times12.11=10.29$, which is below 10.78. In this example the estimate falls below the mean phonon number once the excited frequencies are more than 11.1% below the ground ones. The factor counted here is the displacement part of the model; its own width term is not added.

Unequal curvatures also separate two quantities that had been equal. The overlap of the two lowest Gaussian states contains the exponent

$$-\frac{\omega q^2+r\omega(q-d)^2}{2\hbar}=-\frac{(1+r)\omega}{2\hbar}\left(q-\frac{rd}{1+r}\right)^2-\frac{r\omega d^2}{2\hbar(1+r)} .$$

The normalization constants multiply to $(r\omega^2)^{1/4}/\sqrt{\pi\hbar}$, and the Gaussian integral is $\sqrt{2\pi\hbar/[(1+r)\omega]}$. Squaring the overlap gives the zero-phonon weight of one mode,

$$P_0=\frac{2\sqrt r}{1+r}\exp\left(-\frac{2r}{1+r}S_k\right). \tag{14}$$

For $r=1$ this is $e^{-S_k}$. For $r=0.85$ the five modes give $-\ln P_0=9.89$, no longer equal to the mean number 10.78. The excited-curvature estimate of 10.29 lies between them: it exceeds $-\ln P_0$ but not the mean number. This ordering belongs to the example and is not a bound. For $r<1$ one has $r<2r/(1+r)$, so if all displaced modes share one frequency, $rS_{\rm 1D}=rS$ is below $-\ln P_0$. For the five modes the order has reversed at $r=0.78$, where the estimate is 9.45 and $-\ln P_0=9.46$. Undisplaced modes that also soften raise $-\ln P_0$ and the mean number further. With unequal surfaces one must therefore say which of the two is meant by a Huang-Rhys factor.

### If the path is not harmonic

A path frequency is sometimes inferred from the energy at the end point instead of the curvature at the minimum. Let a cubic term change the ground surface along the path to

$$V_g(s)=\tfrac12\Omega^2s^2\left(1+\eta\frac sD\right).$$

The curvature at $s=0$ is still $\Omega^2$, but the end-point energy is $(1+\eta)E_{\rm rel}$. Interpreting it harmonically gives the frequency $\Omega\sqrt{1+\eta}$ and the factor $S_{\rm 1D}\sqrt{1+\eta}$. A lowering of 10% yields $12.11\sqrt{0.9}=11.49$. The excess over the harmonic $S$ disappears when $1+\eta=(S/S_{\rm 1D})^2$, which here means a lowering of 21%. This is an estimate of the error in the inferred curvature; the multimode factor has not been recalculated on an anharmonic surface.

### Relation to a real defect

The parameters were chosen with a strongly coupled deep acceptor in mind, such as carbon on a nitrogen site in GaN. The model has a Huang-Rhys factor near 10, an effective phonon energy near 40 meV and a relaxation energy of roughly half an electronvolt. These numbers, like the distribution over five modes, are model choices and not data for that defect. A real crystal has a continuum of modes, including acoustic ones below 15 meV and, in GaN, optical ones above 80 meV, so the lower limit of 8.91 should not be transferred to it. Long-wavelength acoustic modes also make the path quantities depend on the cell. For a defect that exerts a short-ranged force dipole, $d_k\propto1/k$ and $\omega_k\propto k$ at small wavevector $k$, so the part of $D^2$ missing from a cell of size $L$ falls as $1/L$ and the missing part of $S$ as $1/L^2$. The inequality holds within each cell, but $S_{\rm 1D}$ converges more slowly with cell size than $S$. The assumption of equal curvature also needs checking, since a change of charge state alters the bonds around the defect. In the model, a 15% softer excited surface moves the excited-curvature estimate from 12.11 to 10.29, more than the whole difference between $S_{\rm 1D}$ and $S$.

For practical use, $S_{\rm 1D}$ may be read as an upper bound on $S$ if the path is straight in atomic coordinates, the surfaces are harmonic, and their Hessians are equal. If the two end-point energies give clearly different frequencies, at least one of the last two conditions has failed and the bound is not assured. Equal frequencies do not prove the reverse. The end-point energies test only the direction between the minima, and a mode that is not displaced can change its frequency without affecting them. The numerical output below lists the values for the example.

## Table of computed values

```
Mass-weighted displacement D = 1.60 amu^(1/2) Angstrom
Mode 1: energy 15 meV, weight 0.15, S_k = 0.689
Mode 2: energy 25 meV, weight 0.35, S_k = 2.679
Mode 3: energy 35 meV, weight 0.30, S_k = 3.215
Mode 4: energy 60 meV, weight 0.12, S_k = 2.205
Mode 5: energy 80 meV, weight 0.08, S_k = 1.960
Mean mode energy = 35.10 meV
Path mode energy hbar*Omega = 39.55 meV
Relative frequency spread = 0.5191
Relaxation energy = 478.9 meV = 0.4789 eV
Total multimode factor S = 10.748
One-dimensional factor S_1D = 12.110
Ratio S_1D/S = 1.1267
Lower bound on S from S_1D and band edges = 8.909
Largest possible ratio for 15-80 meV = 1.3712
Force-direction mode energy = 70.81 meV
Force-direction factor = 6.763
Zero-phonon weight, multimode, 0 K = 2.149e-05
Zero-phonon weight, one mode, 0 K = 5.506e-06
Ratio of these weights = 3.90
Temperature = 300 K, kT = 25.85 meV
Std. deviation, multimode, 0 K = 162.0 meV
Std. deviation, one mode, 0 K = 137.6 meV
Std. deviation, multimode, 300 K = 185.4 meV
Std. deviation, one mode, 300 K = 171.5 meV
Classical std. deviation, 300 K = 157.4 meV
Excited/ground frequency ratio tried = 0.85
Mean emitted phonon number then = 10.781
Squeezing part of that number = 0.033
S_1D from excited curvature then = 10.293
-ln(zero-phonon weight) then = 9.893
Frequency softening that loses the bound = 11.1 %
Cubic change of end-point energy tried = -10 %
S_1D inferred from that energy = 11.488
Energy lowering that cancels the excess = 21.2 %
Largest S_1D/S among random Hessians = 2.399
```
